# Structure Factor and Peak Broadening of a One-Dimensional Gaussian Paracrystal: a program that tests the result

```python
"""
One-dimensional paracrystal: structure factor and peak widths.

Points x_n are sums of independent Gaussian spacings (mean a, deviation sigma).
Result under test, for wave number q > 0 and an endless chain:
    S(q) = sinh(s) / (cosh(s) - cos(q a)),   s = q^2 sigma^2 / 2
Near q_m = 2 pi m / a the full width at half maximum (FWHM) is, for small s,
    W_m = 4 pi^2 m^2 sigma^2 / a^3, growing as the square of the order m.
Symbols: g = sigma/a, phi = mean of exp(i q d) over one spacing d,
N = number of layers. Lengths in nm, wave numbers in 1/nm.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erfc

pi = np.pi
a = 0.29            # layer spacing, nm (rough, c-axis-aligned In-Ga-Zn oxide)
g = 0.05            # relative spacing disorder (chosen)
sigma = g * a
N = 150             # layers in the film (chosen)
q1 = 2 * pi / a


def s_order(m, rel=g):
    return 2 * pi**2 * m**2 * rel**2


def closed_form(q, rel=g):
    """Closed form, written without cancellation near the peaks."""
    s = (q * rel * a)**2 / 2
    return np.sinh(s) / (2 * (np.sinh(s / 2)**2 + np.sin(q * a / 2)**2))


def finite_chain(q, layers=N):
    phi = np.exp(1j * q * a - (q * sigma)**2 / 2)
    endless = (1 + phi) / (1 - phi)
    ends = 2 / layers * phi * (1 - phi**layers) / (1 - phi)**2
    return (endless - ends).real


def square_law(m, rel=g):
    return 4 * pi**2 * m**2 * rel**2 / a


def find_peak(profile, m, scale):
    """Return position, height, and left and right half-height points."""
    centre = m * q1

    def f(t):
        return float(profile(centre + t * scale))

    best = minimize_scalar(lambda t: -f(t), bounds=(-1, 1), method="bounded",
                           options={"xatol": 1e-9})
    top, edges = -best.fun, []
    for side in (-1, 1):
        t, edge = best.x, np.nan
        while abs(t + 0.1 * side) * scale < pi / a:
            t_next = t + 0.1 * side
            if f(t_next) < top / 2:
                root = brentq(lambda u: f(u) - top / 2, min(t, t_next),
                              max(t, t_next), xtol=1e-13)
                edge = centre + root * scale
                break
            t = t_next
        edges.append(edge)
    return centre + best.x * scale, top, edges[0], edges[1]


def fwhm(profile, m, scale):
    _, _, left, right = find_peak(profile, m, scale)
    return right - left


# --- finite chain against an explicit double sum with phi from quadrature
def density(x):
    return np.exp(-(x - a)**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * pi))


index = np.arange(N)
separation = np.abs(index[:, None] - index[None, :])
test_q = np.array([1.0, 1.004, 1.5, 2.0, 2.3]) * q1
for q in test_q:
    lo, hi = a - 10 * sigma, a + 10 * sigma
    re = quad(lambda x: density(x) * np.cos(q * x), lo, hi, epsabs=1e-12)[0]
    im = quad(lambda x: density(x) * np.sin(q * x), lo, hi, epsabs=1e-12)[0]
    double_sum = ((re + 1j * im)**separation).real.sum() / N
    assert abs(double_sum / finite_chain(q) - 1) < 1e-6

# --- finite chain against random chains drawn from the definition
rng = np.random.default_rng(12345)
samples = 20000
positions = np.cumsum(rng.normal(a, sigma, size=(samples, N)), axis=1)
worst_score = 0.0
for q in test_q:
    intensity = np.abs(np.exp(1j * q * positions).sum(axis=1))**2 / N
    error = intensity.std(ddof=1) / np.sqrt(samples)
    score = abs(intensity.mean() - finite_chain(q)) / error
    worst_score = max(worst_score, score)
    if q == test_q[0]:
        mc_first, mc_error = intensity.mean(), error
assert worst_score < 5
spread = (positions[:, -1] - positions[:, 0]).std(ddof=1)
spread_formula = sigma * np.sqrt(N - 1)
assert abs(spread / spread_formula - 1) < 0.03

# --- closed form against a long direct sum over neighbours
n = np.arange(1, 1501)


def direct_sum(q, weights=1.0, self_term=1.0, variance=n * sigma**2):
    terms = weights * np.cos(n * q * a) * np.exp(-q**2 * variance / 2)
    return self_term + 2 * terms.sum()


for q in np.linspace(0.9, 5.3, 45) * q1:
    assert abs(direct_sum(q) / closed_form(q) - 1) < 1e-9
for m in range(1, 6):
    assert abs(direct_sum(m * q1) * np.tanh(s_order(m) / 2) - 1) < 1e-9
low_q_limit = closed_form(1e-3 / a)
assert abs(low_q_limit / g**2 - 1) < 1e-5

# --- widths, second-order corrections and peak shifts at weak disorder
for m in (1, 2, 3):
    weak = 0.01
    s = s_order(m, weak)
    width = fwhm(lambda q: closed_form(q, weak), m, s / a)
    coefficient = (width / square_law(m, weak) - 1) / s**2
    assert abs(coefficient - (1 / 12 - 3 / (4 * pi**2 * m**2))) < 3e-4
    weak = 0.02
    place = find_peak(lambda q: closed_form(q, weak), m,
                      s_order(m, weak) / a)[0]
    shift = place / (m * q1) - 1
    assert abs(shift / (-pi**2 * m**2 * weak**4) - 1) < 0.02

# --- the example: widths, areas and the last order with a half-height width
peaks = {m: find_peak(closed_form, m, s_order(m) / a) for m in range(1, 7)}
widths = {m: peaks[m][3] - peaks[m][2] for m in peaks}
for m in (1, 2, 3):
    assert abs(widths[m] / square_law(m) - 1) < 0.02
areas = {}
for m in (1, 2, 3):
    areas[m] = quad(closed_form, (m - 0.5) * q1, (m + 0.5) * q1,
                    points=[m * q1], limit=200)[0] / q1
    assert abs(areas[m] - 1) < 0.01
order_limit = np.sqrt(np.arcsinh(1.0)) / (pi * g)
last_order = max(m for m in widths if np.isfinite(widths[m]))
assert last_order == int(order_limit)

# --- cause: same neighbour variance, but no accumulation along the chain
k = np.arange(1, N)


def fixed_sites(q):
    pair = np.exp(-(q * sigma)**2 / 2)
    return 1 + 2 * pair * ((1 - k / N) * np.cos(k * q * a)).sum()


site_widths = {m: fwhm(fixed_sites, m, 0.4 * q1 / N) for m in (1, 2, 3)}
assert abs(site_widths[3] / site_widths[1] - 1) < 0.02

# --- neglected effects: finite thickness, then others without it
film_widths = {m: fwhm(finite_chain, m, s_order(m) / a) for m in (1, 2, 3)}
apparent_sigma = np.sqrt(film_widths[1] * a**3 / (4 * pi**2))

correlated = {}
for rho in (-0.2, 0.2):
    powers = rho**n
    # variance of a sum of n spacings whose correlations are rho^|i-j|
    variance = np.array([j + 2 * ((j - n[:j - 1]) * powers[:j - 1]).sum()
                         for j in n]) * sigma**2
    correlated[rho] = fwhm(lambda q: direct_sum(q, variance=variance), 1,
                           s_order(1) / a)
    ratio = correlated[rho] / widths[1]
    assert abs(ratio / ((1 + rho) / (1 - rho)) - 1) < 0.02

# electrons per layer: InO2 once, then (Ga,Zn)O twice
f_in, f_gz = 49 + 2 * 8, (31 + 30) / 2 + 8
mean_sq = ((f_in + 2 * f_gz) / 3)**2
same = (f_in**2 + 2 * f_gz**2) / 3 / mean_sq
other = (2 * f_in * f_gz + f_gz**2) / 3 / mean_sq
layer_weights = np.where(n % 3 == 0, same, other)


def unequal_layers(q):
    return direct_sum(q, weights=layer_weights, self_term=same)


layer_width = fwhm(unequal_layers, 1, s_order(1) / a)
satellite = unequal_layers(2 * q1 / 3) / unequal_layers(q1)

column_spread = 0.003   # relative rms spread of mean spacing (chosen)
column_width = 2 * np.sqrt(2 * np.log(2)) * column_spread * q1
thermal_rms = 0.008     # rms thermal displacement at 300 K, nm (rough)
thermal = {m: np.exp(-(m * q1 * thermal_rms)**2) for m in (1, 3)}
negative = 0.5 * erfc(1 / (g * np.sqrt(2)))

photon_keV = 8.05       # rough copper K-alpha energy
wavelength = (constants.h * constants.c
              / (photon_keV * 1e3 * constants.e) * 1e9)
q_max = 4 * pi / wavelength


def two_theta(q):
    return 2 * np.degrees(np.arcsin(q / q_max))


print(f"spacing a = {a:.2f} nm, sigma = {sigma:.4f} nm, g = {g:.2f}")
print(f"layers N = {N}, thickness N a = {N * a:.1f} nm")
print(f"first-order position q_1 = {q1:.3f} 1/nm")
print(f"S(q -> 0+) = {low_q_limit:.5f}")
print("order: s_m, height, FWHM (1/nm), square law (1/nm), deviation (%)")
for m in range(1, 6):
    dev = 100 * (widths[m] / square_law(m) - 1)
    print(f"  {m}: {s_order(m):.4f}, {1 / np.tanh(s_order(m) / 2):.2f}, "
          f"{widths[m]:.4f}, {square_law(m):.4f}, {dev:.3f}")
print(f"first-order FWHM = {widths[1] / 10:.5f} 1/angstrom")
for m in (1, 2, 3):
    print(f"order {m}: area/(2 pi/a) = {areas[m]:.4f}, "
          f"decay length a/s_m = {a / s_order(m):.3f} nm")
print(f"relative shift of first peak = {peaks[1][0] / q1 - 1:.2e}")
print(f"limit of resolved orders = {order_limit:.2f}, last = {last_order}")
print(f"random chains: S_N(q_1) = {mc_first:.2f} +- {mc_error:.2f}")
print(f"finite-chain formula: S_N(q_1) = {finite_chain(q1):.2f}")
print(f"largest random-chain deviation = {worst_score:.2f} std errors")
print(f"rms end-to-end spread: sampled {spread:.4f} nm, "
      f"formula {spread_formula:.4f} nm")
print(f"X-ray: {photon_keV:.2f} keV, wavelength {wavelength:.4f} nm, "
      f"largest q {q_max:.2f} 1/nm")
for m in (1, 2, 3):
    angle_width = two_theta(peaks[m][3]) - two_theta(peaks[m][2])
    print(f"order {m}: 2theta = {two_theta(peaks[m][0]):.2f} deg, "
          f"FWHM = {angle_width:.2f} deg")
print("order: FWHM of film with N layers, of fixed-site chain (1/nm)")
for m in (1, 2, 3):
    print(f"  {m}: {film_widths[m]:.4f}, {site_widths[m]:.4f}")
print(f"sigma read from film order 1 = {apparent_sigma:.5f} nm")
for rho in (-0.2, 0.2):
    print(f"spacing correlation {rho:+.1f}: first FWHM = "
          f"{correlated[rho]:.4f} 1/nm, ratio {correlated[rho] / widths[1]:.3f}")
print(f"electrons per layer: InO2 {f_in}, (Ga,Zn)O {f_gz:.1f}")
print(f"unequal layers: first FWHM = {layer_width:.4f} 1/nm")
print(f"satellite at 2 q_1/3 (endless chain, equal mean spacings): height/first peak = {satellite:.4f}")
print(f"column spread {100 * column_spread:.1f} % alone: width at order 1 = "
      f"{column_width:.4f} 1/nm, at order 3 = {3 * column_width:.4f} 1/nm")
print(f"thermal rms {thermal_rms:.3f} nm: peak factor order 1 = "
      f"{thermal[1]:.3f}, order 3 = {thermal[3]:.3f}")
print(f"probability of a negative spacing = {negative:.1e}")
print("checks complete")
```

Running it gives:

```
spacing a = 0.29 nm, sigma = 0.0145 nm, g = 0.05
layers N = 150, thickness N a = 43.5 nm
first-order position q_1 = 21.666 1/nm
S(q -> 0+) = 0.00250
order: s_m, height, FWHM (1/nm), square law (1/nm), deviation (%)
  1: 0.0493, 40.54, 0.3403, 0.3403, 0.002
  2: 0.1974, 10.16, 1.3648, 1.3613, 0.253
  3: 0.4441, 4.58, 3.1098, 3.0630, 1.529
  4: 0.7896, 2.66, 5.7409, 5.4453, 5.428
  5: 1.2337, 1.82, 9.8842, 8.5083, 16.171
first-order FWHM = 0.03403 1/angstrom
order 1: area/(2 pi/a) = 1.0031, decay length a/s_m = 5.877 nm
order 2: area/(2 pi/a) = 1.0021, decay length a/s_m = 1.469 nm
order 3: area/(2 pi/a) = 1.0007, decay length a/s_m = 0.653 nm
relative shift of first peak = -6.17e-05
limit of resolved orders = 5.98, last = 5
random chains: S_N(q_1) = 35.04 +- 0.19
finite-chain formula: S_N(q_1) = 35.07
largest random-chain deviation = 1.87 std errors
rms end-to-end spread: sampled 0.1780 nm, formula 0.1770 nm
X-ray: 8.05 keV, wavelength 0.1540 nm, largest q 81.59 1/nm
order 1: 2theta = 30.80 deg, FWHM = 0.50 deg
order 2: 2theta = 64.14 deg, FWHM = 2.26 deg
order 3: 2theta = 105.54 deg, FWHM = 7.23 deg
order: FWHM of film with N layers, of fixed-site chain (1/nm)
  1: 0.3969, 0.1280
  2: 1.4136, 0.1281
  3: 3.1592, 0.1283
sigma read from film order 1 = 0.01566 nm
spacing correlation -0.2: first FWHM = 0.2269 1/nm, ratio 0.667
spacing correlation +0.2: first FWHM = 0.5097 1/nm, ratio 1.498
electrons per layer: InO2 65, (Ga,Zn)O 38.5
unequal layers: first FWHM = 0.3404 1/nm
satellite at 2 q_1/3 (endless chain, equal mean spacings): height/first peak = 0.0787
column spread 0.3 % alone: width at order 1 = 0.1531 1/nm, at order 3 = 0.4592 1/nm
thermal rms 0.008 nm: peak factor order 1 = 0.970, order 3 = 0.763
probability of a negative spacing = 2.8e-89
checks complete
```
